# Miller-Abrahams resistances and the percolation law for nearest-neighbour hopping: test program

```python
"""Nearest-neighbour hopping between random hydrogenic donors.

Result under test: the resistivity prefactor grows as
exp(alpha/(N^(1/3) a)), alpha = 2 (3 B_c/(4 pi))^(1/3), about 1.73.
N: donor density; a: decay length of the orbital exp(-r/a);
B_c: mean number of bonds per site when an infinite cluster forms;
r_c: critical bond length; x = 1/(N^(1/3) a).
Pair resistance: R_ij = kT/(e^2 Gamma_ij), Gamma_ij = equilibrium hop rate.
Random-site simulations use N = 1, so lengths are in units N^(-1/3).
"""
import numpy as np
from numpy.polynomial import laguerre as lag, legendre as leg
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import root
from scipy.sparse import coo_matrix, diags
from scipy.sparse.csgraph import connected_components
from scipy.sparse.linalg import splu
from scipy.spatial import cKDTree

rng = np.random.default_rng(20240)
ALPHA = 1.73  # the coefficient claimed by the law


# ---------- transfer energy between two hydrogenic centres (atomic units)
def orbital_half_splitting(R):
    """Half splitting from two atomic orbitals, integrals by quadrature."""
    t, wt = lag.laggauss(40)
    m, wm = leg.leggauss(60)
    lam, mu = 1 + t[:, None] / R, m[None, :]
    weight = wt[:, None] * wm[None, :] / R * np.exp(-R)
    overlap = 2 * (R / 2)**3 * np.sum(weight * (lam**2 - mu**2))
    exchange = 2 * (R / 2)**2 * np.sum(weight * (lam + mu))
    coulomb = 2 * (R / 2)**2 * np.sum(weight * (lam + mu) * np.exp(-R * mu))
    return (exchange - overlap * coulomb) / (1 - overlap**2)


def converged_half_splitting(R, n_lam=10, n_mu=32):
    """Half splitting by diagonalization in prolate spheroidal coordinates."""
    t, wt = lag.laggauss(40)
    m, wm = leg.leggauss(60)
    lam, wl = 1 + t / R, wt / R
    U = lag.lagval(t, np.eye(n_lam))
    dU = R * (lag.lagval(t, lag.lagder(np.eye(n_lam))) - U / 2)
    l0, l1, l2 = [(U * (wl * lam**k)) @ U.T for k in range(3)]
    kin_l = (dU * (wl * (lam**2 - 1))) @ dU.T
    energies = []
    for parity in (0, 1):
        P = leg.legval(m, np.eye(n_mu))[parity::2]
        dP = leg.legval(m, leg.legder(np.eye(n_mu)))[parity::2]
        m0, m2 = (P * wm) @ P.T, (P * (wm * m**2)) @ P.T
        kin_m = (dP * (wm * (1 - m**2))) @ dP.T
        H = R / 4 * (np.kron(kin_l, m0) + np.kron(l0, kin_m))
        H -= R**2 / 2 * np.kron(l1, m0)
        S = (R / 2)**3 * (np.kron(l2, m0) - np.kron(l0, m2))
        energies.append(eigh(H, S, eigvals_only=True,
                             subset_by_index=[0, 0])[0])
    return (energies[1] - energies[0]) / 2


orbital_coeff = {R: orbital_half_splitting(R) * np.exp(R) / R for R in (8, 14)}
full_coeff = {R: converged_half_splitting(R) * np.exp(R) / R for R in (8, 14)}
# the first correction to 2/3 is of relative order 1/R^2
assert abs(orbital_coeff[14] / (2 / 3) - 1) < 0.02
assert abs(full_coeff[14] / full_coeff[8] - 1) < 0.05

# ---------- example parameters: rough typical values for n-type GaAs
kappa, mass_ratio, temperature = 12.9, 0.067, 3.0
deformation_eV, mass_density, sound = 8.0, 5320.0, 5200.0
mobility_cm2, compensation = 1.0e4, 0.1
densities_cm3 = np.array([5e14, 2e15])
e, hbar = sc.e, sc.hbar
kT = sc.k * temperature
mass = mass_ratio * sc.m_e
coulomb_const = e**2 / (4 * np.pi * sc.epsilon_0 * kappa)
a = hbar**2 / (mass * coulomb_const)
binding = coulomb_const / (2 * a)


def transfer(r):
    return 2 / 3 * coulomb_const / a * (r / a) * np.exp(-r / a)


def absorption_rate(gap, r):
    """Closed formula for the one-phonon upward hop rate."""
    q = gap / (hbar * sound)
    form = (1 + (q * a / 2)**2)**-2
    strength = (deformation_eV * e)**2 * gap * transfer(r)**2
    return (strength * form**2 * (1 - np.sin(q * r) / (q * r))
            / np.expm1(gap / kT) / (np.pi * mass_density * sound**5 * hbar**4))


def golden_rule_rate(gap, r):
    """Same rate from eigenvectors, numerical form factor and angles."""
    q = gap / (hbar * sound)
    t = transfer(r) / gap
    vec = np.linalg.eigh(np.array([[0, -t], [-t, 1]]))[1]
    form = quad(lambda u: 4 * u**2 * np.exp(-2 * u)
                * np.sinc(q * a * u / np.pi), 0, 40)[0]
    c, wc = leg.leggauss(80)
    element = form * (vec[0, 0] * vec[0, 1]
                      + vec[1, 0] * vec[1, 1] * np.exp(1j * q * r * c))
    angular = 2 * np.pi * np.sum(wc * abs(element)**2)
    coupling = (deformation_eV * e)**2 * hbar * q / (2 * mass_density * sound)
    shell = q**2 / (2 * np.pi)**3 / (hbar * sound)
    return 2 * np.pi / hbar * coupling * shell * angular / np.expm1(gap / kT)


N_m3 = densities_cm3 * 1e6
r_c = ALPHA / 2 * N_m3**(-1 / 3)
rate_closed = absorption_rate(kT, r_c[0])
rate_golden = golden_rule_rate(kT, r_c[0])
assert abs(rate_golden / rate_closed - 1) < 0.01


# ---------- linear response: nonlinear rate equations against resistors
def fermi(z):
    return 1 / (np.exp(z) + 1)


n_sites = 6
level = np.array([-1.1, 0.7, 1.6, -0.4, 0.2, -1.9])  # in kT, mu = 0
bond = rng.uniform(0.5, 2, (n_sites, n_sites))
bond = np.triu(bond, 1) + np.triu(bond, 1).T
gap_matrix = level[None, :] - level[:, None] + np.eye(n_sites)
hop = bond * np.abs(gap_matrix) / np.abs(np.expm1(gap_matrix))
bias = 1e-3


def net_outflow(inner):
    mu = np.concatenate(([bias], inner * bias, [0.0]))
    f = fermi(level - mu)
    flow = f[:, None] * (1 - f[None, :]) * hop
    return (flow - flow.T).sum(axis=1) / bias


solution = root(lambda y: net_outflow(y)[1:-1], np.full(4, 0.5), tol=1e-11)
current_rate = net_outflow(solution.x)[0]
f0 = fermi(level)
Gamma = f0[:, None] * (1 - f0[None, :]) * hop
laplacian = np.diag(Gamma.sum(axis=1)) - Gamma
inner_mu = np.linalg.solve(laplacian[1:-1, 1:-1], -laplacian[1:-1, 0])
current_resistor = laplacian[0, 0] + laplacian[0, 1:-1] @ inner_mu
assert abs(current_rate / current_resistor - 1) < 2e-3

# ---------- energy exponent for all orders of two levels and mu = 0
worst_energy_error = 0.0
for ei, ej in [(4, 9), (9, 4), (-4, 6), (6, -4), (-9, -4), (-4, -9)]:
    value = fermi(ei) * (1 - fermi(ej)) / abs(np.expm1(ej - ei))
    eps = (abs(ei - ej) + abs(ei) + abs(ej)) / 2
    worst_energy_error = max(worst_energy_error, abs(np.log(value) + eps))
assert worst_energy_error < 0.1


# ---------- percolation of random sites in a periodic cube
def random_bonds(n, cutoff):
    L = n**(1 / 3)
    p = rng.random((n, 3)) * L
    ij = cKDTree(p, boxsize=L).query_pairs(cutoff, output_type='ndarray')
    i, j = ij[:, 0], ij[:, 1]
    d = p[j] - p[i]
    w = -np.rint(d / L).astype(int)
    return i, j, w, np.linalg.norm(d + w * L, axis=1), L


def wrapping_threshold(i, j, crossing, weight, n):
    """Smallest weight at which a cluster winds round the cube.

    Two copies of the cube are joined through the crossed face; a site
    connected to its own copy belongs to a winding cluster.
    """
    order = np.argsort(weight)
    i, j, c = i[order], j[order], np.abs(crossing[order])
    low, high = 0, len(i)

    def winds(k):
        rows = np.concatenate((i[:k], i[:k] + n))
        cols = np.concatenate((j[:k] + n * c[:k], j[:k] + n * (1 - c[:k])))
        graph = coo_matrix((np.ones(2 * k), (rows, cols)), (2 * n, 2 * n))
        label = connected_components(graph, directed=False)[1]
        return np.any(label[:n] == label[n:])

    assert winds(high)
    while high - low > 1:
        middle = (low + high) // 2
        if winds(middle):
            high = middle
        else:
            low = middle
    return weight[order][high - 1]


x_energy, width_energy = 10.0, 2.0  # 1/(N^(1/3) a) and level width in kT
bonds_per_site, shifts = {}, []
for n, samples in ((1000, 180), (8000, 30)):
    rows = []
    for sample in range(samples):
        i, j, w, r, L = random_bonds(n, 1.15)
        r_wrap = [wrapping_threshold(i, j, w[:, k], r, n) for k in range(3)]
        rows.append(4 * np.pi / 3 * np.array(r_wrap)**3)
        if n == 1000 and sample < 80:
            u = width_energy * (rng.random(n) - 0.5)
            eps = (abs(u[i] - u[j]) + abs(u[i]) + abs(u[j])) / 2
            xi = 2 * x_energy * r + eps
            xi_wrap = [wrapping_threshold(i, j, w[:, k], xi, n)
                       for k in range(3)]
            shifts.append(np.mean(np.array(xi_wrap)
                                  - 2 * x_energy * np.array(r_wrap)))
    bonds_per_site[n] = np.array(rows)

B_small, B_large = [bonds_per_site[n].mean() for n in (1000, 8000)]
s_small, s_large = [bonds_per_site[n].std() for n in (1000, 8000)]
# shift and width of the threshold shrink with the same power of box size
factor = s_large / (s_small - s_large)
B_c = B_large - (B_small - B_large) * factor
err = [bonds_per_site[n].mean(axis=1).std() / np.sqrt(len(bonds_per_site[n]))
       for n in (1000, 8000)]
B_error = np.hypot(factor * err[0], (1 + factor) * err[1])
alpha_mc = 2 * (3 * B_c / (4 * np.pi))**(1 / 3)
alpha_error = alpha_mc * B_error / (3 * B_c)
# tolerance covers sampling noise, extrapolation and rounding of 1.73
assert abs(alpha_mc - ALPHA) < 0.025

shift_mc = np.mean(shifts)
shift_theory = 5 * width_energy / 12  # mean pair energy of uniform levels
# sampling noise of the critical bonds is about five per cent
assert abs(shift_mc / shift_theory - 1) < 0.15


# ---------- Kirchhoff equations on random sites
def network(i, j, w, r, L, x):
    """Conductivity (three directions) and heat share near r_c."""
    n, nb = int(round(L**3)), len(i)
    # bonds below 0.4 are shorts already; the cap keeps digits in the solve
    g = np.exp(-2 * x * np.maximum(r, 0.4))
    k = np.arange(nb)
    A = coo_matrix((np.concatenate((np.ones(nb), -np.ones(nb))),
                    (np.concatenate((k, k)), np.concatenate((j, i)))),
                   (nb, n)).tocsc()[:, 1:]
    lap = (A.T @ diags(g) @ A).tocsc()
    lu = splu(lap, permc_spec='MMD_AT_PLUS_A', diag_pivot_thresh=0.0,
              options=dict(SymmetricMode=True))
    phi = -lu.solve(np.asarray(A.T @ (g[:, None] * w)))
    heat = g[:, None] * (w + A @ phi)**2
    near = abs(r / (ALPHA / 2) - 1) < 0.2
    return heat.sum(axis=0) / L, heat[near].sum() / heat.sum(), near.mean()


x_values = (7.5, 12.0)
log_rho, heat_share, count_share = {x: [] for x in x_values}, [], []
for sample in range(7):
    bonds = random_bonds(2000, 1.5)
    for x in x_values:
        sigma, share, count = network(*bonds, x)
        log_rho[x].append(-np.log(sigma).mean())
    heat_share.append(share)
    count_share.append(count)
mean_log = [np.mean(log_rho[x]) for x in x_values]
slope = (mean_log[1] - mean_log[0]) / (x_values[1] - x_values[0])
# a power-law prefactor adds a term of order 1/x to the local slope
assert abs(slope / ALPHA - 1) < 0.12
assert np.mean(heat_share) > 0.6
# conductivity divided by (critical conductance times N^(1/3))
geometry = np.array([np.exp(ALPHA * x - y)
                     for x, y in zip(x_values, mean_log)])[::-1]

# ---------- worked example and sizes of neglected effects
x_ex = 1 / (N_m3**(1 / 3) * a)
exponent = ALPHA * x_ex
ratio_law = np.exp(exponent[0] - exponent[1])
E_coulomb = coulomb_const * N_m3**(1 / 3)
activation = E_coulomb / kT
ratio_activation = np.exp(activation[0] - activation[1])
conductance = e**2 / kT * absorption_rate(kT, r_c) * np.exp(-activation)
sigma_hop = geometry * conductance * N_m3**(1 / 3) / 100  # S/cm
N_band = 2 * (mass * kT / (2 * np.pi * hbar**2))**1.5 * 1e-6
n_band = (N_band / 2 * (1 - compensation) / compensation
          * np.exp(-binding / kT))
sigma_band = e * n_band * mobility_cm2
field_limit = kT / (e * r_c) / 100
assert np.all(sigma_hop > sigma_band)
assert np.all(activation < exponent)

meV = 1e-3 * e
print("TRANSFER ENERGY / (r exp(-r)), atomic units")
for R in (8, 14):
    print(f"r={R}: two orbitals {orbital_coeff[R]:.4f}, "
          f"converged {full_coeff[R]:.4f}")
print("TESTS OF PAIR RESISTANCE")
print(f"Hop rate, closed formula: {rate_closed:.4e} 1/s")
print(f"Hop rate, golden-rule quadrature: {rate_golden:.4e} 1/s")
print(f"Current, rate equations/resistors: "
      f"{current_rate / current_resistor:.6f}")
print(f"Largest error of energy exponent: {worst_energy_error:.3f}")
print("PERCOLATION")
print(f"Mean wrapping B, 1000 sites: {B_small:.3f}, width {s_small:.3f}")
print(f"Mean wrapping B, 8000 sites: {B_large:.3f}, width {s_large:.3f}")
print(f"Extrapolated B_c: {B_c:.3f}, sampling error {B_error:.3f}")
print(f"alpha: {alpha_mc:.3f}, sampling error {alpha_error:.3f}")
print(f"Energy test: x = {x_energy:.0f}, level width {width_energy:.0f} kT")
print(f"Exponent shift: simulation {shift_mc:.3f}, "
      f"first order {shift_theory:.3f}")
print("RESISTOR NETWORK, 2000 sites, 7 samples")
for x, y in zip(x_values, mean_log):
    print(f"x={x:.1f}: mean ln(resistivity) {y:.2f} (reduced units)")
print(f"Slope of ln(resistivity) against x: {slope:.3f}")
print(f"Heat share within 20% of r_c, x=12: {np.mean(heat_share):.3f}")
print(f"Number share of these bonds: {np.mean(count_share):.3f}")
print("EXAMPLE: n-type GaAs, rough parameters")
print(f"Permittivity {kappa}, mass {mass_ratio} m_e, T {temperature} K")
print(f"Deformation potential {deformation_eV} eV, sound {sound:.0f} m/s")
print(f"Mass density {mass_density:.0f} kg/m3")
print(f"Band mobility {mobility_cm2:.0f} cm2/Vs, "
      f"compensation {compensation}")
print(f"Orbital radius a: {a * 1e9:.2f} nm")
print(f"Binding energy: {binding / meV:.2f} meV; kT: {kT / meV:.4f} meV")
for k, N in enumerate(densities_cm3):
    print(f"Density N = {N:.0e} cm^-3")
    print(f"  N^(1/3) a: {1 / x_ex[k]:.4f}; r_c: {r_c[k] * 1e9:.1f} nm")
    print(f"  Exponent 1.73/(N^(1/3) a): {exponent[k]:.2f}")
    print(f"  Coulomb scale: {E_coulomb[k] / meV:.3f} meV = "
          f"{activation[k]:.2f} kT")
    print(f"  Coulomb/distance exponent: {activation[k] / exponent[k]:.2f}")
    print(f"  Transfer energy/kT at r_c: {transfer(r_c[k]) / kT:.4f}")
    print(f"  Rough hopping resistivity: {1 / sigma_hop[k]:.1e} ohm cm")
    print(f"  Field where e E r_c = kT: {field_limit[k]:.0f} V/cm")
print(f"Rough band resistivity: {1 / sigma_band:.1e} ohm cm")
print(f"Resistivity ratio (low/high N), law alone: {ratio_law:.0f}")
print(f"Activation factor in that ratio: {ratio_activation:.3f}")
print(f"Ratio of rough full estimates: {sigma_hop[1] / sigma_hop[0]:.0f}")
print("all assertions hold")
```

It prints:

```
TRANSFER ENERGY / (r exp(-r)), atomic units
r=8: two orbitals 0.6511, converged 0.7386
r=14: two orbitals 0.6616, converged 0.7493
TESTS OF PAIR RESISTANCE
Hop rate, closed formula: 2.0633e+05 1/s
Hop rate, golden-rule quadrature: 2.0629e+05 1/s
Current, rate equations/resistors: 0.999885
Largest error of energy exponent: 0.021
PERCOLATION
Mean wrapping B, 1000 sites: 2.889, width 0.217
Mean wrapping B, 8000 sites: 2.796, width 0.092
Extrapolated B_c: 2.728, sampling error 0.021
alpha: 1.734, sampling error 0.004
Energy test: x = 10, level width 2 kT
Exponent shift: simulation 0.813, first order 0.833
RESISTOR NETWORK, 2000 sites, 7 samples
x=7.5: mean ln(resistivity) 14.79 (reduced units)
x=12.0: mean ln(resistivity) 23.07 (reduced units)
Slope of ln(resistivity) against x: 1.840
Heat share within 20% of r_c, x=12: 0.925
Number share of these bonds: 0.230
EXAMPLE: n-type GaAs, rough parameters
Permittivity 12.9, mass 0.067 m_e, T 3.0 K
Deformation potential 8.0 eV, sound 5200 m/s
Mass density 5320 kg/m3
Band mobility 10000 cm2/Vs, compensation 0.1
Orbital radius a: 10.19 nm
Binding energy: 5.48 meV; kT: 0.2585 meV
Density N = 5e+14 cm^-3
  N^(1/3) a: 0.0809; r_c: 109.0 nm
  Exponent 1.73/(N^(1/3) a): 21.39
  Coulomb scale: 0.886 meV = 3.43 kT
  Coulomb/distance exponent: 0.16
  Transfer energy/kT at r_c: 0.0068
  Rough hopping resistivity: 3.0e+07 ohm cm
  Field where e E r_c = kT: 24 V/cm
Density N = 2e+15 cm^-3
  N^(1/3) a: 0.1284; r_c: 68.7 nm
  Exponent 1.73/(N^(1/3) a): 13.48
  Coulomb scale: 1.406 meV = 5.44 kT
  Coulomb/distance exponent: 0.40
  Transfer energy/kT at r_c: 0.2255
  Rough hopping resistivity: 6.1e+04 ohm cm
  Field where e E r_c = kT: 38 V/cm
Rough band resistivity: 5.1e+08 ohm cm
Resistivity ratio (low/high N), law alone: 2742
Activation factor in that ratio: 0.134
Ratio of rough full estimates: 499
all assertions hold
```
